\section*{Mass-balance crossing rule: Ti against Si$_3$N$_4$}

\textbf{Rule.} Consider a planar, semi-infinite ternary couple without voids or exchange with the gas, whose phases share one constant volume $V_m$ per mole of atoms. Its diffusion path is the curve traced in the composition triangle by the atomic fractions $x_i$ along the normal coordinate $z$, with jumps at interfaces bridged by straight segments. The path either lies on the straight line through the two end compositions or crosses it. A layer sequence that leaves this line to one side alone is impossible.

\textbf{Problem.} Pure Ti and Si$_3$N$_4$ are annealed together at 1200~K under these premises. All compounds are modelled as stoichiometric. Three sequences are proposed:
\begin{itemize}
\item[A:] Ti / Ti$_5$Si$_3$ / TiSi$_2$ / Si$_3$N$_4$;
\item[B:] Ti / Ti$_2$N / TiN / Si$_3$N$_4$;
\item[C:] Ti(N) / Ti$_5$Si$_3$ / TiN / Si$_3$N$_4$.
\end{itemize}
In A and B the metal stays pure. In C it contains nitrogen, with the assumed profile $x_{\mathrm N}=x_0e^{-u/\ell}$ at distance $u$ from the silicide. The assumed model parameters are $x_0=0.1$, $\ell=800$~nm and a silicide thickness $d_1=400$~nm.

(a) Which sequences are excluded? (b) For C, find the TiN thickness $d_2$ and the consumed Si$_3$N$_4$ thickness $w$. (c) Locate the crossings of path C.

\textbf{Solution.} A slice $dz$ holds $x_i\,dz/V_m$ moles of element $i$ per unit area. In the frame in which the distant ends are at rest, no flux passes through them, so conservation of atoms up to time $t$ gives
\begin{equation}
\int_{-\infty}^{\infty}\left[x_i(z,t)-x_i(z,0)\right]dz=0 .
\label{eq:atoms}
\end{equation}
Let $s$ be a nonconstant affine function of composition that vanishes at both end compositions; its sign distinguishes the two sides of the line. Since $s(z,0)=0$, the corresponding linear combination of Eqs.~(\ref{eq:atoms}) is
\begin{equation}
\int_{-\infty}^{\infty}s(z,t)\,dz=0 .
\label{eq:balance}
\end{equation}
A piecewise continuous $s$ therefore either vanishes throughout or takes both signs. In the second case the connected path passes through $s=0$, which proves the rule.

For the present couple take
\begin{equation}
s=4x_{\mathrm{Si}}-3x_{\mathrm N}.
\end{equation}
The line $s=0$ consists of the points $(x_{\mathrm{Si}},x_{\mathrm N})=\lambda\,(3/7,4/7)$, with $x_{\mathrm{Ti}}=1-\lambda$. Non-negative fractions require $0\le\lambda\le1$, so a path that does not revisit an end composition crosses at an interior point.

(a) The values of $s$ are $3/2$ for Ti$_5$Si$_3$, $8/3$ for TiSi$_2$, $-1$ for Ti$_2$N and $-3/2$ for TiN. For any positive thicknesses the integral in Eq.~(\ref{eq:balance}) is positive for A and negative for B. Both are excluded.

(b) For C the metal contributes $-3\int_0^\infty x_0e^{-u/\ell}\,du=-3x_0\ell$. Equation~(\ref{eq:balance}) becomes
\begin{equation}
-3x_0\ell+\frac32 d_1-\frac32 d_2=0 ,
\end{equation}
so the model gives
\begin{equation}
d_2=d_1-2x_0\ell=400\,\mathrm{nm}-160\,\mathrm{nm}=240\,\mathrm{nm}.
\end{equation}
Sequence C thus meets the necessary condition of mass balance when $d_1>2x_0\ell$. The silicon balance, $3w/7=3d_1/8$, yields
\begin{equation}
w=\frac78 d_1=350\,\mathrm{nm}.
\end{equation}
The nitrogen released per unit area, multiplied by $V_m$, is $4w/7=200$~nm. It divides into $d_2/2=120$~nm in TiN and $x_0\ell=80$~nm in the metal.

(c) A segment from composition $a$ to composition $b$ reaches $s=0$ at the fraction $s_a/(s_a-s_b)$ of its length. From Ti(N), where $s=-3x_0$, to Ti$_5$Si$_3$ this fraction is $2x_0/(1+2x_0)$, giving
\begin{equation}
(x_{\mathrm{Si}},x_{\mathrm N})=\frac{x_0}{1+2x_0}\left(\frac34,\,1\right)=(0.0625,\ 0.0833).
\end{equation}
From Ti$_5$Si$_3$ to TiN the fraction is $1/2$, giving $(3/16,\,1/4)$. Path C crosses the line at two interior points, $\lambda=0.146$ and $\lambda=7/16$.